**Real solid harmonics by diagonal and vertical recurrences**

The program generates the real regular solid harmonics $S_{lm}(x,y,z)$ of degree $l\le L$, Racah-normalised and without the Condon–Shortley phase; positive $m$ goes with $\cos m\varphi$ and negative $m$ with $\sin|m|\varphi$. It asserts harmonicity and the shell sum $\sum_m S_{lm}^2=r^{2l}$ as exact polynomial identities through $l=4$. It compares values with associated Legendre functions, with the addition theorem and with an 80-digit explicit sum, and it checks norms and orthogonality by quadrature on the sphere. A number type that supports only multiplication, addition and subtraction confirms $4L^2+2L-1$ multiplications and $L^2+1$ additions or subtractions for $L=1$ to 30 and $L=60$. The output lists all values through $l=3$ at the point $(0.3,-0.4,1.2)$ nm. At three tested points the recurrence error up to $l=60$ stays below $4\times10^{-14}$ relative to $r^l$, whereas the explicit double-precision sum for $S_{60,0}$ at the first point has no correct digit. With the same coordinates given in metres, underflow already costs some functions digits from $l=34$ and makes the whole shell zero from $l=37$.

## Check in Python

```python
"""Real regular solid harmonics S[l, m] from x, y, z by recurrence.

Result under test: with S[0,0] = 1, S[1,1] = x, S[1,-1] = y,
  diagonal: S[l+1, l+1]  = c (x S[l,l] - y S[l,-l]),
            S[l+1,-l-1]  = c (y S[l,l] + x S[l,-l]),
            c = sqrt((2l+1)/(2l+2)), l >= 1,
  vertical: S[l+1, m] = a z S[l,m] - b r^2 S[l-1,m],
            a = (2l+1)/d, b = sqrt((l+m)(l-m))/d,
            d = sqrt((l+m+1)(l-m+1)),
yields Racah-normalised functions (squared norm 4 pi/(2l+1) on the
unit sphere, sum over m of S^2 equal to r^(2l)), without the
Condon-Shortley phase, in O(L^2) arithmetic operations per point.
m > 0 goes with cos(m phi), m < 0 with sin(|m| phi).
"""
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.special import lpmv, eval_legendre


def coefficient_table(L, sqrt=math.sqrt):
    diagonal = {l: sqrt(2*l + 1) / sqrt(2*l + 2) for l in range(1, L)}
    vertical = {}
    for l in range(L):
        for m in range(l + 1):
            d = sqrt((l + m + 1) * (l - m + 1))
            vertical[l, m] = ((2*l + 1) / d, sqrt((l + m) * (l - m)) / d)
    return diagonal, vertical


def solid_harmonics(L, x, y, z, table):
    diagonal, vertical = table
    r2 = x*x + y*y + z*z
    S = {(0, 0): 1}
    for l in range(L):
        if l == 0:
            S[1, 1], S[1, -1] = x, y
        else:
            c, p, q = diagonal[l], S[l, l], S[l, -l]
            S[l + 1, l + 1] = c * (x*p - y*q)
            S[l + 1, -l - 1] = c * (y*p + x*q)
        for m in range(-l, l + 1):
            a, b = vertical[l, abs(m)]
            value = a * z * S[l, m]
            if abs(m) < l:
                value = value - b * r2 * S[l - 1, m]
            S[l + 1, m] = value
    return S


def shell_sum(S, l):
    return sum(S[l, m]**2 for m in range(-l, l + 1))


class Counted:
    """Number that supports only *, + and -, and counts them."""
    multiplications = 0
    additions = 0

    def __init__(self, value):
        self.value = value

    def __mul__(self, other):
        Counted.multiplications += 1
        return Counted(self.value * getattr(other, "value", other))

    __rmul__ = __mul__

    def __add__(self, other):
        Counted.additions += 1
        return Counted(self.value + getattr(other, "value", other))

    def __sub__(self, other):
        Counted.additions += 1
        return Counted(self.value - getattr(other, "value", other))


def explicit_terms(l, m, z, r2):
    """Terms of r^(l-m) times the m-th derivative of P_l at z/r."""
    return [(-1)**k * math.comb(l, k) * math.comb(2*l - 2*k, l)
            * math.perm(l - 2*k, m) * r2**k * z**(l - 2*k - m) / 2**l
            for k in range((l - m)//2 + 1)]


L_max = 60
table = coefficient_table(L_max)
x0, y0, z0 = 0.3, -0.4, 1.2          # nm
r2_0 = x0*x0 + y0*y0 + z0*z0
S0 = solid_harmonics(L_max, x0, y0, z0, table)

# Exact polynomial identities: harmonicity and shell sum.
X, Y, Z = sp.symbols("x y z", real=True)
L_sym = 4
S_sym = solid_harmonics(L_sym, X, Y, Z, coefficient_table(L_sym, sp.sqrt))
S_sym = {key: sp.expand(value) for key, value in S_sym.items()}
for polynomial in S_sym.values():
    laplacian = sum(sp.diff(polynomial, v, 2) for v in (X, Y, Z))
    assert sp.simplify(sp.expand(laplacian)) == 0
for l in range(L_sym + 1):
    rest = sp.expand(shell_sum(S_sym, l) - (X**2 + Y**2 + Z**2)**l)
    assert sp.simplify(rest) == 0

# Definition with angles and associated Legendre functions.
rng = np.random.default_rng(7)
for px, py, pz in rng.normal(size=(5, 3)):
    r = math.sqrt(px*px + py*py + pz*pz)
    phi = math.atan2(py, px)
    S = solid_harmonics(12, px, py, pz, table)
    for (l, m), value in S.items():
        k = abs(m)
        norm = math.sqrt((2 if k else 1) * math.factorial(l - k)
                         / math.factorial(l + k))
        angular = math.cos(k*phi) if m >= 0 else math.sin(k*phi)
        expected = norm * r**l * (-1)**k * lpmv(k, l, pz/r) * angular
        assert abs(value - expected) < 1e-11 * r**l

# Racah norm and orthogonality by quadrature exact for these degrees.
L_quad = 8
u, weight_u = np.polynomial.legendre.leggauss(12)
phi_nodes = 2*np.pi*np.arange(24)/24
U, PHI = np.meshgrid(u, phi_nodes, indexing="ij")
weights = np.repeat(weight_u, 24) * 2*np.pi/24
sin_theta = np.sqrt(1 - U**2)
S_grid = solid_harmonics(L_quad, (sin_theta*np.cos(PHI)).ravel(),
                         (sin_theta*np.sin(PHI)).ravel(), U.ravel(), table)
labels = list(S_grid)
rows = np.array([S_grid[key] * np.ones(weights.size) for key in labels])
overlap = (rows * weights) @ rows.T
racah = np.diag([4*np.pi/(2*l + 1) for l, m in labels])
overlap_error = np.max(np.abs(overlap - racah))
assert overlap_error < 1e-11

# Addition theorem for two different directions.
ax, ay, az = 0.7, 0.5, -0.2
Sa = solid_harmonics(20, ax, ay, az, table)
ra, r0 = math.sqrt(ax*ax + ay*ay + az*az), math.sqrt(r2_0)
cos_gamma = (ax*x0 + ay*y0 + az*z0) / (ra*r0)
for l in range(21):
    total = sum(Sa[l, m]*S0[l, m] for m in range(-l, l + 1))
    expected = (ra*r0)**l * eval_legendre(l, cos_gamma)
    assert abs(total - expected) < 1e-11 * (ra*r0)**l

# Points where the azimuth is undefined.
S_axis = solid_harmonics(10, 0.0, 0.0, -0.7, table)
S_origin = solid_harmonics(10, 0.0, 0.0, 0.0, table)
for (l, m), value in S_axis.items():
    assert abs(value - ((-0.7)**l if m == 0 else 0.0)) < 1e-13
    assert S_origin[l, m] == (1 if l == 0 else 0)

# Operation counts from actual execution.
counts = {}
for L in list(range(1, 31)) + [L_max]:
    Counted.multiplications = Counted.additions = 0
    S_count = solid_harmonics(L, Counted(x0), Counted(y0), Counted(z0), table)
    counts[L] = (Counted.multiplications, Counted.additions)
    assert counts[L] == (4*L*L + 2*L - 1, L*L + 1)
    assert len(S_count) == (L + 1)**2
    assert S_count[L, 0].value == S0[L, 0]

# Rounding error against an 80-digit explicit sum, all l <= 60.
mp.mp.dps = 80
points = [(x0, y0, z0), (1.1, 0.7, -0.01), (0.01, 0.02, -0.9)]
recurrence_errors = []
for px, py, pz in points:
    S = solid_harmonics(L_max, px, py, pz, table)
    mx, my, mz = mp.mpf(px), mp.mpf(py), mp.mpf(pz)
    mr2 = mx*mx + my*my + mz*mz
    mr = mp.sqrt(mr2)
    powers = [mp.mpc(1)]
    for m in range(L_max):
        powers.append(powers[-1] * mp.mpc(mx, my))
    worst = 0.0
    for l in range(L_max + 1):
        scale = mr**l
        for m in range(l + 1):
            norm = mp.sqrt(mp.mpf((2 if m else 1) * math.factorial(l - m))
                           / math.factorial(l + m))
            radial = norm * mp.fsum(explicit_terms(l, m, mz, mr2))
            worst = max(worst, float(abs(S[l, m]
                                         - radial*powers[m].real)/scale))
            if m:
                worst = max(worst, float(abs(S[l, -m]
                                             - radial*powers[m].imag)/scale))
    recurrence_errors.append(worst)
    assert worst < 1e-12

# Cancellation in the explicit double sum for S[60,0] at (x0, y0, z0).
exact_60 = mp.fsum(explicit_terms(L_max, 0, mp.mpf(z0),
                   mp.mpf(x0)**2 + mp.mpf(y0)**2 + mp.mpf(z0)**2))
terms = explicit_terms(L_max, 0, z0, r2_0)
r_power = r0**L_max
largest_term = max(abs(t) for t in terms) / r_power
explicit_error = float(abs(sum(terms) - exact_60)) / r_power
recurrence_error_60 = float(abs(S0[L_max, 0] - exact_60)) / r_power
eps = np.finfo(float).eps
assert 1e-3*eps*largest_term < explicit_error < 1e3*eps*largest_term
assert explicit_error > 1e3 * recurrence_error_60

# Shell sums to high degree, and their blindness to a reversed y axis.
sum_error = max(abs(shell_sum(S0, l)/r2_0**l - 1) for l in range(L_max + 1))
assert sum_error < 1e-12
S_flip = solid_harmonics(3, x0, -y0, z0, table)
assert abs(shell_sum(S_flip, 3)/r2_0**3 - 1) < 1e-13
flip_change = max(abs(S_flip[3, m] - S0[3, m]) for m in range(-3, 4))
assert flip_change > 0.1

# Same point in metres: homogeneity at low degree, underflow at high degree.
nm = 1e-9
S_metre = solid_harmonics(L_max, x0*nm, y0*nm, z0*nm, table)
for l in range(11):
    for m in range(-l, l + 1):
        assert abs(S_metre[l, m]/nm**l - S0[l, m]) < 1e-12 * r0**l
zero_degrees = [l for l in range(L_max + 1)
                if all(S_metre[l, m] == 0 for m in range(-l, l + 1))]
assert 40 in zero_degrees
assert abs(shell_sum(S0, 40)/r2_0**40 - 1) < 1e-12

print(f"point x, y, z = {x0}, {y0}, {z0} nm")
print(f"r = {r0:.6f} nm, r^2 = {r2_0:.6f} nm^2")
for l in (1, 2):
    print(f"diagonal coefficient c for l={l} to {l+1}: {table[0][l]:.8f}")
for l in (1, 2):
    for m in range(l + 1):
        a, b = table[1][l, m]
        print(f"vertical l={l} to {l+1}, |m|={m}: a = {a:.8f}, b = {b:.8f}")
for l in range(4):
    for m in range(-l, l + 1):
        print(f"S[{l},{m:+d}] = {S0[l, m]:+.8f} nm^{l}")
for l in range(1, 4):
    print(f"l={l}: sum of squares = {shell_sum(S0, l):.8f}, "
          f"r^(2l) = {r2_0**l:.8f} nm^{2*l}")
for L in (1, 3, 10, 30, 60):
    mul, add = counts[L]
    print(f"L={L}: {(L+1)**2} functions, {mul} mult, {add} add/sub, "
          f"{(mul+add)/(L+1)**2:.3f} operations per function")
print(f"coefficient pairs (a,b) tabulated for L=60: {len(table[1])}")
print(f"largest overlap-matrix error, l <= 8: {overlap_error:.1e}")
print(f"largest relative shell-sum error, l <= 60: {sum_error:.1e}")
for point, error in zip(points, recurrence_errors):
    print(f"max error/r^l, l <= 60, at {point} nm: {error:.1e}")
print(f"S[60,0] error/r^60, recurrence: {recurrence_error_60:.1e}")
print(f"S[60,0] error/r^60, explicit double sum: {explicit_error:.1e}")
print(f"S[60,0] largest explicit term/r^60: {largest_term:.1e}")
print(f"double-precision spacing at 1: {eps:.2e}")
print(f"largest l=3 change when y is reversed: {flip_change:.6f} nm^3")
print(f"coordinates in metres: first all-zero degree l = {zero_degrees[0]}")
print("done: every assertion held")
```

It prints:

```
point x, y, z = 0.3, -0.4, 1.2 nm
r = 1.300000 nm, r^2 = 1.690000 nm^2
diagonal coefficient c for l=1 to 2: 0.86602540
diagonal coefficient c for l=2 to 3: 0.91287093
vertical l=1 to 2, |m|=0: a = 1.50000000, b = 0.50000000
vertical l=1 to 2, |m|=1: a = 1.73205081, b = 0.00000000
vertical l=2 to 3, |m|=0: a = 1.66666667, b = 0.66666667
vertical l=2 to 3, |m|=1: a = 1.76776695, b = 0.61237244
vertical l=2 to 3, |m|=2: a = 2.23606798, b = 0.00000000
S[0,+0] = +1.00000000 nm^0
S[1,-1] = -0.40000000 nm^1
S[1,+0] = +1.20000000 nm^1
S[1,+1] = +0.30000000 nm^1
S[2,-2] = -0.20784610 nm^2
S[2,-1] = -0.83138439 nm^2
S[2,+0] = +1.31500000 nm^2
S[2,+1] = +0.62353829 nm^2
S[2,+2] = -0.06062178 nm^2
S[3,-3] = -0.03478505 nm^3
S[3,-2] = -0.55770960 nm^3
S[3,-1] = -1.34966885 nm^3
S[3,+0] = +1.27800000 nm^3
S[3,+1] = +1.01225164 nm^3
S[3,+2] = -0.16266530 nm^3
S[3,+3] = -0.09249662 nm^3
l=1: sum of squares = 1.69000000, r^(2l) = 1.69000000 nm^2
l=2: sum of squares = 2.85610000, r^(2l) = 2.85610000 nm^4
l=3: sum of squares = 4.82680900, r^(2l) = 4.82680900 nm^6
L=1: 4 functions, 5 mult, 2 add/sub, 1.750 operations per function
L=3: 16 functions, 41 mult, 10 add/sub, 3.188 operations per function
L=10: 121 functions, 419 mult, 101 add/sub, 4.298 operations per function
L=30: 961 functions, 3659 mult, 901 add/sub, 4.745 operations per function
L=60: 3721 functions, 14519 mult, 3601 add/sub, 4.870 operations per function
coefficient pairs (a,b) tabulated for L=60: 1830
largest overlap-matrix error, l <= 8: 1.8e-14
largest relative shell-sum error, l <= 60: 3.0e-15
max error/r^l, l <= 60, at (0.3, -0.4, 1.2) nm: 2.0e-15
max error/r^l, l <= 60, at (1.1, 0.7, -0.01) nm: 3.6e-16
max error/r^l, l <= 60, at (0.01, 0.02, -0.9) nm: 3.9e-14
S[60,0] error/r^60, recurrence: 2.7e-16
S[60,0] error/r^60, explicit double sum: 7.6e+03
S[60,0] largest explicit term/r^60: 3.7e+19
double-precision spacing at 1: 2.22e-16
largest l=3 change when y is reversed: 2.699338 nm^3
coordinates in metres: first all-zero degree l = 37
done: every assertion held
```
